SOLUTION KEY: BALLISTIC CONDUCTANCE OF AN Au NECK

Setting and data

An Au neck of 1.50 nm diameter joins a metal line to its contact. A transport calculation treats this neck, a thinner one and a thicker one, and lists the smoothed ballistic conductance G of each in units of G₀ = 2e²/h. The values below were made for this exercise and are rounded as such data are.

Neck | nominal diameter d (nm) | g = G/G₀
1 | 1.2 | 11.3
2 | 1.5 | 18.2
3 | 1.8 | 26.8

Each g carries an independent standard error σ = 0.1. The diameters are construction values and carry no error.

Model. The electrons are free and spin-degenerate, with Fermi wave number k. They move in a straight wire of circular cross-section with hard walls. The wall stands at the radius a = d/2 + δ, where the offset δ is common to the three necks. The temperature is zero, the response is linear, and every open mode is transmitted fully. The unknowns k and δ are parameters of this model.

Questions

(a) Derive the smoothed conductance of a hard-wall wire of cross-section A and perimeter P to the two leading orders in k times the width. [6 marks]
(b) Infer k and δ from the data, and test the model against the third degree of freedom. [5 marks]
(c) Derive the standard errors of k and δ and their correlation. [6 marks]
(d) Give the fitted conductance and resistance of neck 2 with their errors. [3 marks]
(e) Find how k and δ respond to the omission of the perimeter term, to the next term of the expansion, and to errors common to all readings. [5 marks]

Solution

(a) Smoothed conductance

A transverse mode with wave number kₙ has the energy ħ²(kₙ² + k_z²)/2m, where k_z is the wave number along the wire. It is open at the Fermi level if kₙ < k. By the Landauer formula each open mode adds 2e²/h, the factor 2 coming from spin. Hence G = G₀N(k), where N(k) is the number of transverse modes below k.

N(k) is a staircase. Its smoothed form N̄(k) is the expansion in falling powers of k that remains when the terms oscillating in k are dropped. By Weyl's law for a smooth hard-wall boundary, the first two terms are proportional to Ak² and Pk, with coefficients that do not depend on the shape. A shape that can be counted directly therefore fixes both coefficients.

Take a strip of width w, closed periodically over a great length l. It has A = lw and P = 2l. The wave number across the strip is nπ/w with n = 1, 2, 3, …, and the wave number q along it has the density l/2π. For given n, q runs from −√(k² − n²π²/w²) to +√(k² − n²π²/w²), so that

N = Σₙ F(n), F(n) = (l/π)√(k² − n²π²/w²), for 1 ≤ n < kw/π.

Poisson summation turns this into

N = ∫₀ F(n) dn − F(0)/2 + Σⱼ (lk/2πj) J₁(2jwk), j = 1, 2, 3, …,

where the integral ends at n = kw/π. The Bessel terms oscillate about zero as k varies, and smoothing drops them. The integral is a quarter circle and gives lwk²/4π. The term F(0)/2 is lk/2π. It is subtracted because n = 0 is no mode: a wave that is constant across the strip cannot vanish at the walls. With A = lw and P = 2l,

N̄ = k²A/4π − kP/4π,

G = (2e²/h)[k²A/4π − kP/4π]. (1)

For the circle A = πa² and P = 2πa. With x = ka equation (1) becomes

g = x²/4 − x/2. (2)

(b) Inference of k and δ

Equation (2) is the quadratic x² − 2x − 4g = 0. Since x is positive, its root is

x = 1 + √(1 + 4g). (3)

The model requires x = k(d/2 + δ). Plotted against the nominal radius r = d/2, the three values of x must lie on a straight line of slope k that meets x = 0 at r = −δ.

Neck | r (nm) | x from (3) | standard error of x from (6)
1 | 0.60 | 7.797 | 0.029
2 | 0.75 | 9.591 | 0.023
3 | 0.90 | 11.402 | 0.019

The radii are equally spaced. Let b = r₃ − r₁, and let x̄ and r̄ be the means of the three values, so that r̄ = r₂. The unweighted least-squares line then has

k = (x₃ − x₁)/b, (4)
δ = x̄/k − r̄. (5)

The data give x̄ = 9.597 and

k = 12.02 nm⁻¹,
δ = 0.049 nm.

The positive offset places the hard wall outside the nominal radius.

Two parameters are fitted to three values, so one combination is left to test the model. On a straight line x₂ − (x₁ + x₃)/2 vanishes. The data give -0.009 with a standard error of √[σ₂² + (σ₁² + σ₃²)/4] = 0.029, where σᵢ is the standard error of xᵢ. The deviation is smaller than its standard error, and the data are consistent with the straight line.

(c) Errors of the parameters

Errors are carried to first order. Differentiation of (3) gives dx/dg = 2/√(1 + 4g), hence

σᵢ = 2σ/√(1 + 4gᵢ). (6)

An equal error in g therefore weighs less on x in a thicker neck. Equation (4) contains x₁ and x₃, which are independent:

σ_k = √(σ₁² + σ₃²)/b = 0.12 nm⁻¹. (7)

The offset depends on all three values, through x̄ and through k. From (5), with ∂k/∂x₁ = −1/b, ∂k/∂x₂ = 0 and ∂k/∂x₃ = 1/b, the derivatives pᵢ = ∂δ/∂xᵢ are

p₁ = [1/3 + x̄/(kb)]/k = 0.249 nm,
p₂ = 1/(3k) = 0.028 nm,
p₃ = [1/3 − x̄/(kb)]/k = -0.194 nm.

Therefore

σ_δ = √(p₁²σ₁² + p₂²σ₂² + p₃²σ₃²) = 0.0083 nm. (8)

The same derivatives give the covariance

cov(k, δ) = (p₃σ₃² − p₁σ₁²)/b,

and the correlation coefficient cov(k, δ)/(σ_k σ_δ) = -0.991. It is negative because a steeper line through the same centre meets x = 0 at a larger r, which means a smaller δ.

The relative error of k is 0.98 %, that of δ is 17 %. The offset is the less well determined parameter because it is the small difference between x̄/k = 0.799 nm and r̄ = 0.750 nm.

(d) Neck 2

At r = r̄ the fitted line passes through x̄. Equation (2) gives

g = x̄²/4 − x̄/2 = 23.02 − 4.80 = 18.23.

The perimeter term removes 20.8 % of the area term, which is the ratio 2/x̄.

The error follows from dg/dx = (x − 1)/2 and from the standard error of the mean, √(σ₁² + σ₂² + σ₃²)/3 = 0.014:

σ_g = [(x̄ − 1)/2] × 0.014 = 0.06.

The resistance is h/(2e²g) = 708 Ω. Its relative error equals that of g, so its standard error is 2.3 Ω.

The covariance is essential if the error is computed from k and δ instead. Since x̄ = k(r̄ + δ),

var(x̄) = (x̄/k)²σ_k² + k²σ_δ² + 2x̄ cov(k, δ).

With the last term this reproduces the standard error of the mean. Without it the error of g would come out as 0.59, which is 9.7 times the correct value.

(e) Systematic effects

Omission of the perimeter term. The area term alone reads g = x²/4, hence x = 2√g. The same line fit then yields k = 12.10 nm⁻¹ and δ = -0.045 nm. The offset has changed sign: the wall would seem to stand inside the nominal radius. The change in δ is 11 times σ_δ. Its origin is visible in (3): since √(1 + 4g) > 2√g, the area term alone puts every x too low by more than 1.

The next term. For a smooth cross-section without holes Weyl's expansion continues with the constant 1/6, so that for the circle

g = x²/4 − x/2 + 1/6, x = 1 + √(4g + 1/3). (9)

The constant can be checked on the modes of the circle. Their values of kₙa are the positive zeros j of the Bessel functions Jₘ, with m running over all integers. Consider the sum S(z) = Σ 1/(j² + z²)² over all modes. Replacing the staircase by N̄ = x²/4 − x/2 + 1/6 and integrating by parts gives

S(z) ≈ ∫₀^∞ N̄(x) 4x/(x² + z²)³ dx = 1/(4z²) − π/(8z³) + 1/(6z⁴).

The sum can also be taken over the modes themselves. For m ≥ 0, with the ratio of modified Bessel functions ρₘ = Iₘ₊₁(z)/Iₘ(z), the zeros of Jₘ satisfy Σ 1/(j² + z²) = ρₘ/(2z). Differentiation with respect to z² gives

Σ 1/(j² + z²)² = [ρₘ² + (2m + 2)ρₘ/z − 1]/(4z²).

Orders m and −m contribute equally. At z = 10 the orders up to |m| = 120 are added one by one. The remainder is the integral of the leading large-order form 1/[4s(m + s)²], with s = √(m² + z²), taken from m = 120.5 and counted for both signs of m. The result is 10⁴S = 21.24. The three-term expression gives 21.24, the first two terms alone 21.07. The constant 1/6 reduces the discrepancy to less than a tenth.

With (9) in place of (3) the fit yields k = 12.07 nm⁻¹ and δ = 0.042 nm. The shifts are 0.057 nm⁻¹ and -0.0071 nm. Each is smaller in magnitude than the corresponding standard error from (c).

A common loss of transmission. Suppose that every reading lies below the ballistic value by the same fraction ε. To first order the inferred x changes by −2εg/√(1 + 4g). Equations (4) and (5) carry this on to

Δk = (Δx₃ − Δx₁)/b, Δδ = p₁Δx₁ + p₂Δx₂ + p₃Δx₃.

For an assumed loss of 2 % the changes are Δk = -0.122 nm⁻¹ and Δδ = 0.0010 nm. Relative to the standard errors these are 1.0 for k and 0.13 for δ. In this model such a loss therefore acts mainly on the Fermi wave number.

A common error of the diameters. If every nominal diameter is too large by Δd, the values of x and the spacing b stay as they are. Then k is unchanged, and the inferred δ is too small by Δd/2. If every diameter is instead too large by a common factor 1 + η, equation (4) divides k by 1 + η, and equation (5) multiplies δ by 1 + η.

Final answers

Within the two-term hard-wall model:
Fermi wave number k = (12.02 ± 0.12) nm⁻¹
Wall offset δ = (0.049 ± 0.008) nm
Correlation of k and δ: -0.991
Conductance of neck 2: (18.23 ± 0.06) × 2e²/h

The errors stated are the statistical standard errors from (c) and (d).